**Radiative and relativistic shifts of valence s levels in Cu, Ag and Au**

The program compares the self-energy (SE) and vacuum polarization (VP) of a valence s electron with its relativistic shift, the Dirac minus the Schrödinger eigenvalue. The contact estimate of the ratio is $-(\alpha/\pi)(Z\alpha)^2(F_{\rm SE}+F_{\rm VP})/(1-\gamma)$, where $\gamma=\sqrt{1-(Z\alpha)^2}$, $F$ is a shift divided by $\alpha^3Z\rho_0$, and $\rho_0$ is the nonrelativistic density of the s electron at the nucleus. It asserts agreement of a computed Dirac level with the Sommerfeld formula, the large-$n$ law, the Bethe sum rule, and the SE and VP series at $Z=10$ within stated tolerances. For the atoms it asserts the signs of the shifts, a range for the QED-to-relativistic ratio, the hydrogenlike VP/SE ratio in gold, and the adequacy of first-order QED energies in a fixed potential. The contact estimates are asserted as orders of magnitude only. The output gives a QED-to-relativistic ratio of about −1.4 percent for gold 6s, or −1.1 percent after self-consistent relaxation; silver and copper give about −2.0 and −2.5 percent. The self-energy comes from the Flambaum–Ginges potential, whose fitted strengths are an input and are compared with the series at $Z=10$ only.

## Program and output

```python
"""
Result under test: for valence s electrons of heavy atoms the self-energy (SE)
is positive, vacuum polarization (VP) negative and smaller, and SE+VP is about
one percent of the kinetic relativistic shift, with the opposite sign.
Contact estimate: (SE+VP)/shift = -(alpha/pi)(Z alpha)^2 (F_SE+F_VP)/(1-gamma),
gamma = sqrt(1-(Z alpha)^2), F = energy / (alpha^3 Z rho0), rho0 = nonrelativistic
density of the s electron at the nucleus.  Atomic units inside, eV in the output.
P, Q: large and small radial components; kappa: Dirac angular number.
Atoms: exchange-only LDA, spherical, spin-averaged, Gaussian nucleus.
SE: Flambaum-Ginges radiative potential (its strengths are fitted input).
VP: Uehling potential of a point nucleus.
"""
from functools import lru_cache
import numpy as np
from scipy import constants as const
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh
from scipy.special import erf

alpha = const.fine_structure
c = 1 / alpha
hartree_eV = const.physical_constants["Hartree energy in eV"][0]
bohr = const.physical_constants["Bohr radius"][0]
pi = np.pi

x = np.linspace(np.log(1e-7), np.log(60.0), 620)
r = np.exp(x)
weight = (x[1] - x[0]) * r


@lru_cache(maxsize=None)
def basis(kappa, relativistic):
    """Even-tempered Gaussians P, their kinetic-balance partners, overlaps."""
    l = kappa if kappa > 0 else -kappa - 1
    largest = (1e9, 1e8, 1e6, 1e5)[l]
    if not relativistic:
        largest = min(largest, 1e7)
    count = int(np.log(largest / 0.01) / np.log(2.2)) + 1
    zeta = (0.01 * 2.2 ** np.arange(count))[:, None]
    P = r ** (l + 1) * np.exp(-zeta * r**2)
    P /= np.sqrt((P**2 * weight).sum(axis=1))[:, None]
    D = ((l + 1 + kappa) / r - 2 * zeta * r) * P      # P' + kappa P / r
    Q = D / np.sqrt((D**2 * weight).sum(axis=1))[:, None]
    return P, D, Q, (P * weight) @ P.T, (Q * weight) @ Q.T, (Q * weight) @ D.T


def levels(kappa, V, relativistic, count=None, qed=None):
    """Lowest bound-side eigenvalues and radial functions in potential V."""
    P, D, Q, SP, SQ, QD = basis(kappa, relativistic)
    n = len(P)
    if not relativistic:
        H = 0.5 * (D * weight) @ D.T + (P * (weight * V)) @ P.T
        e, C = eigh(H, SP)
        large = C.T @ P
        return e[:count], large[:count], np.zeros_like(large[:count])
    U = V if qed is None else V + qed["vp"] + qed["se"]
    H = np.zeros((2 * n, 2 * n))
    S = np.zeros((2 * n, 2 * n))
    S[:n, :n], S[n:, n:] = SP, SQ
    H[:n, :n] = (P * (weight * U)) @ P.T
    H[n:, n:] = (Q * (weight * U)) @ Q.T - 2 * c**2 * SQ
    H[n:, :n] = c * QD
    if qed is not None:
        H[n:, :n] += (Q * (weight * qed["mag"])) @ P.T
    H[:n, n:] = H[n:, :n].T
    e, C = eigh(H, S)
    C = C[:, n:]                                      # skip negative continuum
    return e[n:][:count], (C[:n].T @ P)[:count], (C[n:].T @ Q)[:count]


def radiative_potentials(Z):
    """Uehling, electric SE and magnetic SE radial functions."""
    node, wt = np.polynomial.legendre.leggauss(240)
    top = 25 ** (1 / 3)
    v = 0.5 * top * (node + 1)
    u, du = v**3, 3 * v**2 * 0.5 * top * wt
    t, s = np.cosh(u), np.sinh(u)
    decay = np.exp(-2 * np.outer(r / alpha, t))
    za = Z * alpha
    vp = -2 * alpha * Z / (3 * pi * r) * (
        decay @ (du * (s / t) ** 2 * (1 + 0.5 / t**2)))
    bracket = ((1 - 0.5 / t**2) * (2 * np.log(s) + 4 * np.log(1 / za + 0.5))
               - 1.5 + 1 / t**2)
    d = (Z - 80) * alpha
    A = (1.071 - 1.976 * d**2 - 2.128 * d**3 + 0.169 * d**4)
    A = A * r / (r + 0.07 * za**2 * alpha)
    high = A * alpha / pi * Z / r * (decay @ (du * bracket))
    low = (0.074 + 0.35 * za) * Z**4 * alpha**3 * np.exp(-Z * r)
    K = decay @ (du / t**2)
    dK = -2 / alpha * (decay @ (du / t))
    slope = Z * (1 - K) / r**2 + Z * dK / r           # of -(Z/r)(1-K)
    return {"vp": vp, "se": high + low, "mag": -alpha**2 / (4 * pi) * slope}


def first_order(P, Q, qed):
    dens = (P**2 + Q**2) * weight
    se = dens @ qed["se"] + 2 * (P * Q * weight) @ qed["mag"]
    return se, dens @ qed["vp"]


def nucleus(Z, mass_number):
    rms = np.sqrt(0.6) * 1.2e-15 * mass_number ** (1 / 3) / bohr
    return -Z * erf(np.sqrt(1.5) * r / rms) / r


def scf(Z, mass_number, shells, relativistic, exchange=1.0, qed=None, start=None):
    """Self-consistent potential and the valence s level."""
    Vn = nucleus(Z, mass_number)
    if start is None:
        tf = 1 / (1 + 0.536 * r * Z ** (1 / 3) / 0.8853) ** 2
        V = Vn * (1 + (Z - 1) * tf) / Z
    else:
        V = start.copy()
    for _ in range(250):
        rho = np.zeros_like(r)
        for l, number in enumerate(shells):
            if number == 0:
                continue
            kappas = [-l - 1] + ([l] if relativistic and l > 0 else [])
            for kappa in kappas:
                occ = np.full(number, 2.0 * abs(kappa) if relativistic
                              else 4.0 * l + 2)
                if l == 0:
                    occ[-1] = 1.0
                _, P, Q = levels(kappa, V, relativistic, number, qed)
                rho += occ @ (P**2 + Q**2)
        inner = CubicSpline(x, rho * r).antiderivative()(x)
        outer = CubicSpline(x, rho).antiderivative()(x)
        hartree = inner / r + outer[-1] - outer
        vx = -exchange * (3 * rho / (4 * pi**2 * r**2)) ** (1 / 3)
        change = Vn + hartree + vx - V
        if np.max(np.abs(r * change)) < 3e-6:
            break
        V = V + 0.4 * change
    else:
        raise AssertionError("self-consistency not reached")
    e, P, Q = levels(-1, V, relativistic, shells[0], qed)
    return V, e[-1], P[-1], Q[-1]


# ---------- hydrogenlike checks ----------
def sommerfeld(Z, n):
    g = np.sqrt(1 - (Z * alpha) ** 2)
    return c**2 * (1 / np.sqrt(1 + (Z * alpha / (n - 1 + g)) ** 2) - 1)


e30 = levels(-1, -30 / r, True, 1)[0][0]
print(f"Dirac 1s Z=30: basis {e30:.4f}, Sommerfeld {sommerfeld(30, 1):.4f} hartree")
assert abs(e30 / sommerfeld(30, 1) - 1) < 3e-5

Z_au = 79
gamma = np.sqrt(1 - (Z_au * alpha) ** 2)
n_big = 200
scaled = (sommerfeld(Z_au, n_big) + Z_au**2 / (2 * n_big**2)) * n_big**3 / Z_au**2
print(f"Z=79: Z*alpha = {Z_au*alpha:.4f}, 1-gamma = {1-gamma:.4f}")
print(f"n^3 shift/Z^2 at n=200 (exact energies) = {scaled:.4f}")
assert abs(scaled / -(1 - gamma) - 1) < 0.02

# Bethe logarithm of hydrogen 1s from p-type pseudostates
ep, Pp, _ = levels(-2, -1 / r, False)
velocity = Pp @ (weight * (-2 * r * np.exp(-r)))
gap = ep + 0.5
strength = gap * velocity**2
bethe_log = strength @ np.log(2 * gap) / strength.sum()
print(f"Bethe sum rule (must be 2) = {strength.sum():.4f}")
print(f"Bethe logarithm 1s = {bethe_log:.3f}")
assert abs(strength.sum() - 2) < 0.01

Z_low = 10
za = Z_low * alpha
_, P1, Q1 = levels(-1, -Z_low / r, True, 1)
unit = alpha**3 * Z_low**4 / pi
F_se10, F_vp10 = [v / unit for v in first_order(P1[0], Q1[0],
                                               radiative_potentials(Z_low))]
series_se = (4 / 3 * np.log(za**-2) + 10 / 9 - 4 / 3 * bethe_log
             + 4 * pi * (139 / 128 - np.log(2) / 2) * za)
series_vp = -4 / 15 + 5 * pi / 48 * za
print(f"F_SE 1s Z=10: potential {F_se10:.3f}, series {series_se:.3f}")
print(f"F_VP 1s Z=10: potential {F_vp10:.4f}, series {series_vp:.4f}")
assert abs(F_se10 / series_se - 1) < 0.10    # fitted potential, cut series
assert abs(F_vp10 - series_vp) < 0.012       # next order is (Z alpha)^2 log

qed_au = radiative_potentials(Z_au)
_, Ph, Qh = levels(-1, nucleus(Z_au, 197), True, 5)
unit5 = alpha**3 * Z_au**4 / (pi * 5**3)
F_se, F_vp = [v / unit5 for v in first_order(Ph[4], Qh[4], qed_au)]
contact_ratio = -alpha / pi * (Z_au * alpha) ** 2 * (F_se + F_vp) / (1 - gamma)
print(f"hydrogenlike 5s Z=79: F_SE = {F_se:.3f}, F_VP = {F_vp:.3f}")
print(f"2 alpha/pi = {200*alpha/pi:.3f} percent")
print(f"contact estimate of QED/relativistic, Z=79 = {100*contact_ratio:.2f} percent")

# ---------- atoms ----------
atoms = {"Cu 4s": (29, 63, (4, 2, 1, 0)), "Ag 5s": (47, 107, (5, 3, 2, 0)),
         "Au 6s": (79, 197, (6, 4, 3, 1))}
results = {}
for name, atom in atoms.items():
    nonrel = scf(*atom, False)
    rel = scf(*atom, True)
    se, vp = first_order(rel[2], rel[3], radiative_potentials(atom[0]))
    shift = rel[1] - nonrel[1]
    results[name] = (shift, se, vp, nonrel, rel)
    print(f"{name}: Schroedinger {nonrel[1]*hartree_eV:.4f} eV, "
          f"Dirac {rel[1]*hartree_eV:.4f} eV")
    print(f"{name}: relativistic shift {shift*hartree_eV:.4f} eV")
    print(f"{name}: SE {se*hartree_eV:.5f} eV, VP {vp*hartree_eV:.5f} eV, "
          f"sum {(se+vp)*hartree_eV:.5f} eV")
    print(f"{name}: VP/SE {vp/se:.3f}, QED/relativistic "
          f"{100*(se+vp)/shift:.2f} percent")

shift, se, vp, nonrel, rel = results["Au 6s"]
cu = results["Cu 4s"]
print(f"growth Cu to Au: relativistic {shift/cu[0]:.1f}, "
      f"QED {(se+vp)/(cu[1]+cu[2]):.1f}, Z^2 {(79/29)**2:.1f}")

origin = np.searchsorted(r, 1e-6)
rho0 = (nonrel[2][origin] / r[origin]) ** 2 / (4 * pi)
contact_shift = -pi * (1 - gamma) * rho0 / Z_au
frozen_shift = levels(-1, nonrel[0], True, 6)[0][-1] - nonrel[1]
print(f"Au 6s nonrelativistic density at nucleus = {rho0:.3f} bohr^-3")
print(f"Au 6s shift: contact estimate {contact_shift*hartree_eV:.3f} eV, "
      f"frozen potential {frozen_shift*hartree_eV:.3f} eV")

diagonal = levels(-1, rel[0], True, 6, qed_au)[0][-1] - rel[1]
relaxed = scf(*atoms["Au 6s"], True, qed=qed_au, start=rel[0])[1] - rel[1]
print(f"Au 6s QED: diagonalized, fixed potential {diagonal*hartree_eV:.5f} eV")
print(f"Au 6s QED: self-consistently relaxed {relaxed*hartree_eV:.5f} eV")
print(f"Au 6s relaxed QED/relativistic = {100*relaxed/shift:.2f} percent")

slater_nr = scf(*atoms["Au 6s"], False, exchange=1.5, start=nonrel[0])
slater_r = scf(*atoms["Au 6s"], True, exchange=1.5, start=rel[0])
slater_shift = slater_r[1] - slater_nr[1]
slater_qed = sum(first_order(slater_r[2], slater_r[3], qed_au))
print(f"Au 6s, exchange x 3/2: shift {slater_shift*hartree_eV:.4f} eV, "
      f"QED {slater_qed*hartree_eV:.5f} eV")
print(f"Au 6s, exchange x 3/2: QED/relativistic = "
      f"{100*slater_qed/slater_shift:.2f} percent")

# ---------- tests of the claims ----------
for a_shift, a_se, a_vp, _, _ in results.values():
    assert a_shift < 0 < a_se and a_vp < 0 and abs(a_vp) < a_se
    assert -0.04 < (a_se + a_vp) / a_shift < -0.004
for ratio in ((se + vp) / shift, relaxed / shift, slater_qed / slater_shift):
    assert -0.02 < ratio < -0.005            # "about one percent" for gold
assert abs((vp / se) / (F_vp / F_se) - 1) < 0.15   # same inner orbital shape
assert abs(diagonal / (se + vp) - 1) < 0.03        # first order suffices in a fixed potential
assert 0.4 < contact_shift / frozen_shift < 2.5    # order of magnitude only
assert 1 / 3 < contact_ratio / ((se + vp) / shift) < 3
print("finished without a failed check")
```

Running it gives:

```
Dirac 1s Z=30: basis -455.5249, Sommerfeld -455.5249 hartree
Z=79: Z*alpha = 0.5765, 1-gamma = 0.1829
n^3 shift/Z^2 at n=200 (exact energies) = -0.1825
Bethe sum rule (must be 2) = 1.9996
Bethe logarithm 1s = 2.980
F_SE 1s Z=10: potential 4.991, series 4.796
F_VP 1s Z=10: potential -0.2494, series -0.2428
hydrogenlike 5s Z=79: F_SE = 2.061, F_VP = -0.405
2 alpha/pi = 0.465 percent
contact estimate of QED/relativistic, Z=79 = -0.70 percent
Cu 4s: Schroedinger -3.7696 eV, Dirac -3.9339 eV
Cu 4s: relativistic shift -0.1642 eV
Cu 4s: SE 0.00444 eV, VP -0.00037 eV, sum 0.00407 eV
Cu 4s: VP/SE -0.083, QED/relativistic -2.48 percent
Ag 5s: Schroedinger -3.3779 eV, Dirac -3.7717 eV
Ag 5s: relativistic shift -0.3938 eV
Ag 5s: SE 0.00892 eV, VP -0.00102 eV, sum 0.00791 eV
Ag 5s: VP/SE -0.114, QED/relativistic -2.01 percent
Au 6s: Schroedinger -3.4948 eV, Dirac -5.0627 eV
Au 6s: relativistic shift -1.5679 eV
Au 6s: SE 0.02799 eV, VP -0.00547 eV, sum 0.02252 eV
Au 6s: VP/SE -0.195, QED/relativistic -1.44 percent
growth Cu to Au: relativistic 9.5, QED 5.5, Z^2 7.4
Au 6s nonrelativistic density at nucleus = 11.993 bohr^-3
Au 6s shift: contact estimate -2.374 eV, frozen potential -2.419 eV
Au 6s QED: diagonalized, fixed potential 0.02239 eV
Au 6s QED: self-consistently relaxed 0.01788 eV
Au 6s relaxed QED/relativistic = -1.14 percent
Au 6s, exchange x 3/2: shift -2.0012 eV, QED 0.02755 eV
Au 6s, exchange x 3/2: QED/relativistic = -1.38 percent
finished without a failed check
```
